# Schmid factors and glide in c-plane wurtzite films under equibiaxial stress: test program

```python
"""
Result under test: in a c-plane wurtzite film under equibiaxial stress, the
Schmid factor of {11-22}<11-23> slip is r/(1+r^2), r = c/a, and that of basal
slip is zero. Schmid factor = |n.S.s|/|sigma|: n = unit plane normal,
s = unit slip direction, S = stress tensor, sigma = in-plane normal stress.
Slip systems are enumerated from lattice vectors; z is the c axis.
Lengths are in nm, stresses in GPa, so GPa nm^2 = nN.
GaN parameters are rough typical values.
"""
import numpy as np
from scipy.integrate import dblquad
from scipy.optimize import brentq

# Inputs
ratio = 1.626
a = 0.319
c = ratio * a
strain = -0.007
thickness = 50.0
C11, C12, C13, C33, C44 = 390.0, 145.0, 106.0, 398.0, 105.0
poisson = 0.25
miscut_deg = 0.4
heating = 1000.0
alpha_a, alpha_c = 5.6e-6, 3.2e-6
alpha_difference = 2.0e-6

# Index sets: three-index planes (h,k,l) and lattice directions [u,v,w]
short_a = [(1, 0), (0, 1), (-1, -1), (-1, 0), (0, -1), (1, 1)]
dirs_a = [(u, v, 0) for u, v in short_a]
dirs_ac = [(u, v, 1) for u, v in short_a]
second_hk = [(1, 1), (-2, 1), (1, -2), (-1, -1), (2, -1), (-1, 2)]
first_hk = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
basal_planes = [(0, 0, 1)]
prism_planes = [(h, k, 0) for h, k in first_hk]
first_planes = [(h, k, 1) for h, k in first_hk]
second_planes = [(h, k, 2) for h, k in second_hk]


def slip_systems(planes, directions, r):
    """Unit normals and Burgers vectors (in units of a) lying in the planes."""
    lattice = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0], [0, 0, r]])
    reciprocal = np.linalg.inv(lattice).T
    found = []
    for p in planes:
        for d in directions:
            if np.dot(p, d) == 0:
                normal = np.array(p) @ reciprocal
                found.append((normal / np.linalg.norm(normal),
                              np.array(d) @ lattice))
    return found


def resolved(systems, stress):
    """Signed resolved shear stress on every system."""
    return np.array([n @ stress @ b / np.linalg.norm(b) for n, b in systems])


def pyramidal_factor(r):
    return r / (1 + r**2)


basal = slip_systems(basal_planes, dirs_a, ratio)
prismatic = slip_systems(prism_planes, dirs_a, ratio)
pyramidal_a = slip_systems(first_planes, dirs_a, ratio)
first_ac = slip_systems(first_planes, dirs_ac, ratio)
second_ac = slip_systems(second_planes, dirs_ac, ratio)
biaxial = np.diag([1.0, 1.0, 0.0])

# Schmid factors from full tensor contraction against the closed formulas
factors_second = np.abs(resolved(second_ac, biaxial))
factors_first = np.abs(resolved(first_ac, biaxial))
m = factors_second[0]
m_first = factors_first[0]
m_basal = np.max(np.abs(resolved(basal, biaxial)))
assert len(second_ac) == 6 and len(first_ac) == 12
assert np.allclose(factors_second, pyramidal_factor(ratio), atol=1e-12)
first_formula = ratio / np.sqrt((1 + ratio**2) * (1 + 4 * ratio**2 / 3))
assert np.allclose(factors_first, first_formula, atol=1e-12)
assert round(m, 3) == 0.446 and m_first < m
for family in (basal, prismatic, pyramidal_a):
    assert len(family) > 0
    assert np.max(np.abs(resolved(family, biaxial))) < 1e-12

# Plane inclination and equivalence to a reversed uniaxial stress along c
normal, burgers = second_ac[0]
theta = np.arccos(abs(normal[2]))
assert abs(np.tan(theta) - ratio) < 1e-12
assert abs(m - 0.5 * np.sin(2 * theta)) < 1e-12
uniaxial_c = np.diag([0.0, 0.0, 1.0])
assert np.allclose(resolved(second_ac, biaxial),
                   -resolved(second_ac, uniaxial_c), atol=1e-12)

# Any plane stress leaves basal slip unloaded; an out-of-plane shear does not
unequal = np.array([[1.0, 0.2, 0.0], [0.2, 0.6, 0.0], [0.0, 0.0, 0.0]])
assert np.max(np.abs(resolved(basal, unequal))) < 1e-12
assert np.ptp(np.abs(resolved(second_ac, unequal))) > 0.01
sheared = biaxial.copy()
sheared[0, 2] = sheared[2, 0] = 0.1
assert np.max(np.abs(resolved(basal, sheared))) > 0.05

# Elastic stiffness as a full tensor
voigt = np.zeros((6, 6))
voigt[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
voigt[3, 3] = voigt[4, 4] = C44
voigt[5, 5] = (C11 - C12) / 2
index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
stiffness = voigt[index[:, :, None, None], index[None, None, :, :]]


def relaxed_strain(in_plane):
    """Add the normal strain that makes the normal stress vanish."""
    full = np.array(in_plane, dtype=float)
    pull = np.einsum('kl,kl', stiffness[2, 2], full)
    full[2, 2] = -pull / stiffness[2, 2, 2, 2]
    return full


def energy_density(in_plane):
    full = relaxed_strain(in_plane)
    return 0.5 * np.einsum('ij,ijkl,kl', full, stiffness, full)


film_strain = relaxed_strain(strain * biaxial)
film_stress = np.einsum('ijkl,kl->ij', stiffness, film_strain)
sigma = film_stress[0, 0]
modulus = C11 + C12 - 2 * C13**2 / C33
normal_strain = film_strain[2, 2]
assert np.allclose(film_stress, modulus * strain * biaxial, atol=1e-10)
assert abs(normal_strain + 2 * C13 / C33 * strain) < 1e-12
tau = np.max(np.abs(resolved(second_ac, film_stress)))
tau_first = np.max(np.abs(resolved(first_ac, film_stress)))
tau_basal = np.max(np.abs(resolved(basal, film_stress)))

# Driving force from resolved stress against the release of elastic energy
b = np.linalg.norm(burgers) * a
width = thickness / np.sin(theta)
drive = tau * b * width
in_plane_b = burgers * np.array([1.0, 1.0, 0.0])
edge = np.linalg.norm(in_plane_b) * a
unit = in_plane_b / np.linalg.norm(in_plane_b)
relief = np.outer(unit, unit)
step = 1e-5
slope = (energy_density(strain * biaxial + step * relief)
         - energy_density(strain * biaxial - step * relief)) / (2 * step)
assert abs(edge - a) < 1e-12
assert abs(drive / (abs(slope) * edge * thickness) - 1) < 1e-7
assert abs(drive / (abs(sigma) * a * thickness) - 1) < 1e-10

# Shear stiffness of the slip system
s = burgers / np.linalg.norm(burgers)
G = np.einsum('i,j,k,l,ijkl', normal, s, normal, s, stiffness)
G_formula = m**2 * (C11 + C33 - 2 * C13) + (1 - 4 * m**2) * C44
assert abs(G / G_formula - 1) < 1e-10


# Line energy estimate, isotropic edge dislocation
def line_energy(outer, core):
    return G * b**2 / (4 * np.pi * (1 - poisson)) * np.log(outer / core)


def edge_density(radius, angle):
    """Plane-strain energy density times radius, from the polar stresses."""
    scale = G * b / (2 * np.pi * (1 - poisson) * radius)
    rr = tt = -scale * np.sin(angle)
    rt = scale * np.cos(angle)
    squares = rr**2 + tt**2 + 2 * rt**2
    return radius * (squares - poisson * (rr + tt)**2) / (4 * G)


integrated, _ = dblquad(edge_density, 0, 2 * np.pi, b, width)
cost = line_energy(width, b)
assert abs(integrated / cost - 1) < 1e-6


def balance_thickness(core):
    def excess(h):
        return abs(sigma) * a * h - line_energy(h / np.sin(theta), core)
    return brentq(excess, 5.0, 1000.0)


h_wide = balance_thickness(b)
h_narrow = balance_thickness(b / 4)
assert h_wide < h_narrow

# Miscut towards an a direction: the stress-free normal leaves the c axis
delta = np.radians(miscut_deg)
surface = np.array([np.sin(delta), 0.0, np.cos(delta)])
tilted = np.eye(3) - np.outer(surface, surface)
miscut_basal = np.max(np.abs(resolved(basal, tilted)))
miscut_second = np.abs(resolved(second_ac, tilted))
assert abs(miscut_basal - 0.5 * np.sin(2 * delta)) < 1e-12

# Changes of c/a by coherency strain and by heating
ratio_strained = ratio * (1 + normal_strain) / (1 + strain)
ratio_hot = ratio * (1 + alpha_c * heating) / (1 + alpha_a * heating)
m_strained = abs(resolved(slip_systems(second_planes, dirs_ac,
                                       ratio_strained), biaxial)[0])
m_hot = abs(resolved(slip_systems(second_planes, dirs_ac,
                                  ratio_hot), biaxial)[0])
assert abs(m_strained - pyramidal_factor(ratio_strained)) < 1e-12
assert m_strained < m < m_hot
thermal_stress = modulus * alpha_difference * heating

print(f"c/a ratio: {ratio:.3f} (dimensionless)")
print(f"lattice constant a: {a:.3f} nm")
print(f"lattice constant c: {c:.4f} nm")
print(f"a+c Burgers vector length: {b:.4f} nm")
print(f"inclination of (11-22) to basal plane: {np.degrees(theta):.2f} deg")
print(f"normal component n.k: {abs(normal[2]):.4f} (dimensionless)")
print(f"slip component s.k: {abs(s[2]):.4f} (dimensionless)")
print(f"Schmid factor, second-order pyramidal: {m:.4f} (dimensionless)")
print(f"Schmid factor, first-order a+c: {m_first:.4f} (dimensionless)")
print(f"Schmid factor, basal: {m_basal:.4f} (dimensionless)")
print(f"number of second-order systems: {len(second_ac)} (count)")
print(f"C11, C12, C13: {C11:.0f}, {C12:.0f}, {C13:.0f} GPa")
print(f"C33, C44: {C33:.0f}, {C44:.0f} GPa")
print(f"in-plane strain: {100 * strain:.2f} %")
print(f"normal strain: {100 * normal_strain:.3f} %")
print(f"biaxial modulus: {modulus:.1f} GPa")
print(f"film stress: {sigma:.3f} GPa")
print(f"resolved stress, second-order pyramidal: {tau:.3f} GPa")
print(f"resolved stress, first-order a+c: {tau_first:.3f} GPa")
print(f"resolved stress, basal: {tau_basal:.3f} GPa")
print(f"film thickness: {thickness:.0f} nm")
print(f"slip-plane width in film: {width:.2f} nm")
print(f"driving force on threading arm: {drive:.1f} nN")
print(f"shear stiffness of slip system: {G:.1f} GPa")
print(f"Poisson ratio in line energy: {poisson:.2f} (dimensionless)")
print(f"line-energy drag, core radius b: {cost:.1f} nN")
print(f"drag / driving force: {cost / drive:.2f} (dimensionless)")
print(f"balance thickness, core radius b: {h_wide:.1f} nm")
print(f"balance thickness, core radius b/4: {h_narrow:.1f} nm")
print(f"miscut: {miscut_deg:.1f} deg")
print(f"basal factor with miscut: {miscut_basal:.4f} (dimensionless)")
print(f"basal stress with miscut: {1000*miscut_basal*abs(sigma):.1f} MPa")
print(f"lowest pyramidal factor with miscut: {miscut_second.min():.4f}"
      " (dimensionless)")
print(f"highest pyramidal factor with miscut: {miscut_second.max():.4f}"
      " (dimensionless)")
print(f"c/a in strained film: {ratio_strained:.4f} (dimensionless)")
print(f"pyramidal factor in strained film: {m_strained:.4f} (dimensionless)")
print(f"heating: {heating:.0f} K")
print(f"expansion along a: {alpha_a * 1e6:.1f} 1e-6/K")
print(f"expansion along c: {alpha_c * 1e6:.1f} 1e-6/K")
print(f"c/a after heating: {ratio_hot:.4f} (dimensionless)")
print(f"pyramidal factor after heating: {m_hot:.4f} (dimensionless)")
print(f"substrate expansion difference: {alpha_difference*1e6:.1f} 1e-6/K")
print(f"thermal stress change, magnitude: {thermal_stress:.3f} GPa")
print("verified")
```

Printed output:

```
c/a ratio: 1.626 (dimensionless)
lattice constant a: 0.319 nm
lattice constant c: 0.5187 nm
a+c Burgers vector length: 0.6089 nm
inclination of (11-22) to basal plane: 58.41 deg
normal component n.k: 0.5239 (dimensionless)
slip component s.k: 0.8518 (dimensionless)
Schmid factor, second-order pyramidal: 0.4462 (dimensionless)
Schmid factor, first-order a+c: 0.4004 (dimensionless)
Schmid factor, basal: 0.0000 (dimensionless)
number of second-order systems: 6 (count)
C11, C12, C13: 390, 145, 106 GPa
C33, C44: 398, 105 GPa
in-plane strain: -0.70 %
normal strain: 0.373 %
biaxial modulus: 478.5 GPa
film stress: -3.350 GPa
resolved stress, second-order pyramidal: 1.495 GPa
resolved stress, first-order a+c: 1.341 GPa
resolved stress, basal: 0.000 GPa
film thickness: 50 nm
slip-plane width in film: 58.70 nm
driving force on threading arm: 53.4 nN
shear stiffness of slip system: 136.1 GPa
Poisson ratio in line energy: 0.25 (dimensionless)
line-energy drag, core radius b: 24.5 nN
drag / driving force: 0.46 (dimensionless)
balance thickness, core radius b: 17.7 nm
balance thickness, core radius b/4: 26.7 nm
miscut: 0.4 deg
basal factor with miscut: 0.0070 (dimensionless)
basal stress with miscut: 23.4 MPa
lowest pyramidal factor with miscut: 0.4430 (dimensionless)
highest pyramidal factor with miscut: 0.4493 (dimensionless)
c/a in strained film: 1.6436 (dimensionless)
pyramidal factor in strained film: 0.4440 (dimensionless)
heating: 1000 K
expansion along a: 5.6 1e-6/K
expansion along c: 3.2 1e-6/K
c/a after heating: 1.6221 (dimensionless)
pyramidal factor after heating: 0.4467 (dimensionless)
substrate expansion difference: 2.0 1e-6/K
thermal stress change, magnitude: 0.957 GPa
verified
```
